# Dissolved oxygen in a thin silica film: spacing and first correction: a program that tests the result

```python
"""
Result under test: O2 dissolved in silica at mean concentration C has
  spacing a = C**(-1/3)            (edge of a cube with one molecule on average)
  square side s = (C*L)**(-1/2)    (one molecule on average in a film of thickness L)
For C = 5e16 cm^-3 and L = 2 nm these are about 27 nm and 100 nm.
With diffusivity D and interface reaction velocity k, beta = k*L/D and the
steady mean concentration in the film is C*(1 + 1/(1+beta))/2.
Lengths are in nm and concentrations in nm^-3 inside the program.
Random molecules and a stochastic hopping simulation provide the tests.
"""
import numpy as np
from scipy import constants as const
from scipy.spatial import cKDTree
from scipy.special import gamma

rng = np.random.default_rng(12345)

# Rough inputs: dry oxidation of silicon near 1273 K in 1 atm of O2
conc_cm3 = 5e16
thickness = 2.0              # nm
temperature = 1273.0         # K
diffusivity_cm2 = 7e-9       # cm^2/s
reaction_length = 80.0       # D/k in nm
oxide_density = 2.2          # g/cm^3
oxide_molar_mass = 60.08     # g/mol
oxygen_molar_mass = 31.998   # g/mol
contact_distance = 0.35      # nm, rough size of O2

conc = conc_cm3 / 1e21
diffusivity = diffusivity_cm2 * 1e14
spacing = conc ** (-1 / 3)
areal = conc * thickness
side = areal ** -0.5
near_bulk = gamma(4 / 3) * (3 / (4 * np.pi * conc)) ** (1 / 3)
near_film = side / 2


def mean_film_fraction(beta):
    """Mean film concentration divided by its value at the outer face."""
    return 0.5 * (1 + 1 / (1 + beta))


# Random molecules in a periodic bulk block
number = 200000
edge = (number / conc) ** (1 / 3)
points = rng.random((number, 3)) * edge
tree = cKDTree(points, boxsize=edge)
near_bulk_mc = tree.query(points, k=2)[0][:, 1].mean()
centres = rng.random((40000, 3)) * edge
cube_count_mc = tree.query_ball_point(
    centres, spacing / 2, p=np.inf, return_length=True).mean()
assert abs(cube_count_mc - 1) < 0.03
assert abs(near_bulk_mc / near_bulk - 1) < 0.006

# Cut a film out of a thicker random block and count molecules per square
squares = 200
width = squares * side
block_height = 10 * thickness
block_number = int(round(conc * width**2 * block_height))
block = rng.random((block_number, 3)) * np.array([width, width, block_height])
inside = np.abs(block[:, 2] - block_height / 2) < thickness / 2
film = block[inside]
counts = np.histogram2d(film[:, 0], film[:, 1], bins=squares,
                        range=[[0, width], [0, width]])[0]
film_count_mc = counts.mean()
film_empty_mc = (counts == 0).mean()
film_variance_mc = counts.var()
near_film_mc = cKDTree(film, boxsize=width).query(film, k=2)[0][:, 1].mean()
assert abs(film_count_mc - 1) < 0.03
assert abs(film_empty_mc - np.exp(-1)) < 0.015
assert abs(film_variance_mc - 1) < 0.05
assert abs(near_film_mc / near_film - 1) < 0.02

# Individual molecules enter, hop between layers, leave and react.
# Each replica is one square whose equilibrium mean count is one.
replicas, layers, hop = 8000, 5, 0.1
test_beta = 2.0
p_out = np.full(layers, hop)
p_out[0] = 2 * hop           # outer face is half a layer away
p_in = np.full(layers, hop)
p_in[-1] = hop / (0.5 + layers / test_beta)   # half layer, then reaction
entry_mean = 2 * hop / layers
occupation = np.zeros((replicas, layers), dtype=np.int64)
warmup, samples = 300, 400
total_count = total_empty = total_reacted = 0.0
for step in range(warmup + samples):
    outward = rng.binomial(occupation, p_out)
    inward = rng.binomial(occupation - outward, p_in / (1 - p_out))
    occupation = occupation - outward - inward
    occupation[:, :-1] += outward[:, 1:]
    occupation[:, 1:] += inward[:, :-1]
    occupation[:, 0] += rng.poisson(entry_mean, replicas)
    if step >= warmup:
        per_square = occupation.sum(axis=1)
        total_count += per_square.mean()
        total_empty += (per_square == 0).mean()
        total_reacted += inward[:, -1].mean()
sim_count = total_count / samples
sim_empty = total_empty / samples
sim_flux = total_reacted / samples
theory_count = mean_film_fraction(test_beta)
# k*C_i*area*dt for unit equilibrium count, with D*dt/L^2 = hop/layers^2
theory_flux = test_beta / (1 + test_beta) * hop / layers**2
assert abs(sim_count / theory_count - 1) < 0.035
assert abs(sim_empty - np.exp(-theory_count)) < 0.015
assert abs(sim_flux / theory_flux - 1) < 0.06

# Worked example: rates and neglected effects
beta = thickness / reaction_length
velocity = diffusivity / reaction_length
flux = velocity * conc / (1 + beta)
events = flux * side**2
network = oxide_density * const.N_A / oxide_molar_mass / 1e21
growth = flux / network * 60
crossing = thickness**2 / (2 * diffusivity)
gas = const.atm / (const.k * temperature) / 1e27
mass = oxygen_molar_mass * 1e-3 / const.N_A
wavelength = const.h / np.sqrt(2 * np.pi * mass * const.k * temperature) * 1e9
overlap = conc * 4 * np.pi / 3 * contact_distance**3
layer_fraction = (1.0 * 0.5 + (thickness - 1.0)) / thickness

# The estimate is meaningful only if the neglected effects are small
assert beta < 0.1 and overlap < 1e-3 and wavelength < 0.01 * spacing

print(f"O2 concentration C: {conc_cm3:.1e} cm^-3")
print(f"C in nm units: {conc:.1e} nm^-3")
print(f"Volume per molecule: {1 / conc:.0f} nm^3")
print(f"Spacing a: {spacing:.2f} nm")
print(f"Simulated count in cube of edge a: {cube_count_mc:.3f}")
print(f"Nearest neighbour / a, bulk: {near_bulk / spacing:.4f}")
print(f"Bulk nearest neighbour, formula: {near_bulk:.2f} nm")
print(f"Bulk nearest neighbour, simulated: {near_bulk_mc:.2f} nm")
print(f"Film thickness L: {thickness:.1f} nm")
print(f"Ratio a/L: {spacing / thickness:.2f}")
print(f"Areal density C*L: {areal * 1e14:.2e} cm^-2")
print(f"Areal density C*L: {areal:.2e} nm^-2")
print(f"Area per molecule: {1 / areal:.0f} nm^2")
print(f"Square side s: {side:.1f} nm")
print(f"Simulated count per square: {film_count_mc:.3f}")
print(f"Simulated count variance: {film_variance_mc:.3f}")
print(f"Empty squares, formula: {np.exp(-1):.3f}")
print(f"Empty squares, simulated: {film_empty_mc:.3f}")
print(f"Film nearest neighbour, formula: {near_film:.1f} nm")
print(f"Film nearest neighbour, simulated: {near_film_mc:.1f} nm")
print(f"Hopping test, beta: {test_beta:.1f}")
print(f"Hopping mean count, formula: {theory_count:.3f}")
print(f"Hopping mean count, simulated: {sim_count:.3f}")
print(f"Hopping empty fraction, formula: {np.exp(-theory_count):.3f}")
print(f"Hopping empty fraction, simulated: {sim_empty:.3f}")
print(f"Hopping reactions per step, formula: {theory_flux:.5f}")
print(f"Hopping reactions per step, simulated: {sim_flux:.5f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Gas pressure: {const.atm / const.torr:.0f} Torr")
print(f"Gas concentration: {gas * 1e21:.2e} cm^-3")
print(f"Dissolved / gas concentration: {conc / gas:.4f}")
print(f"Oxide density (rough): {oxide_density:.1f} g/cm^3")
print(f"SiO2 units: {network * 1e21:.2e} cm^-3")
print(f"SiO2 units per dissolved O2: {network / conc:.2e}")
print(f"Diffusivity D (rough): {diffusivity_cm2:.1e} cm^2/s")
print(f"Reaction length D/k (rough): {reaction_length:.0f} nm")
print(f"Reaction velocity k: {velocity:.0f} nm/s")
print(f"beta = k*L/D: {beta:.4f}")
print(f"Diffusion time L^2/(2D): {crossing * 1e6:.2f} us")
print(f"Reactions per square: {events:.0f} per s")
print(f"Time between reactions: {1e6 / events:.0f} us")
print(f"Oxide growth rate: {growth:.2f} nm/min")
print(f"Mean count with reaction: {mean_film_fraction(beta):.4f}")
print(f"Mean count, k ten times larger: {mean_film_fraction(10 * beta):.3f}")
print(f"Side s, k ten times larger: "
      f"{side / np.sqrt(mean_film_fraction(10 * beta)):.1f} nm")
print(f"Side s, 1 nm at half solubility: {side / np.sqrt(layer_fraction):.1f} nm")
for factor in (0.5, 2.0):
    print(f"C times {factor:.1f}: a = {(factor * conc) ** (-1 / 3):.1f} nm, "
          f"s = {(factor * areal) ** -0.5:.1f} nm")
print(f"O2 contact distance (rough): {contact_distance:.2f} nm")
print(f"Mean neighbours within contact: {overlap:.1e}")
print(f"O2 thermal wavelength: {wavelength:.4f} nm")
print("success")
```

Output:

```
O2 concentration C: 5.0e+16 cm^-3
C in nm units: 5.0e-05 nm^-3
Volume per molecule: 20000 nm^3
Spacing a: 27.14 nm
Simulated count in cube of edge a: 0.991
Nearest neighbour / a, bulk: 0.5540
Bulk nearest neighbour, formula: 15.04 nm
Bulk nearest neighbour, simulated: 15.02 nm
Film thickness L: 2.0 nm
Ratio a/L: 13.57
Areal density C*L: 1.00e+10 cm^-2
Areal density C*L: 1.00e-04 nm^-2
Area per molecule: 10000 nm^2
Square side s: 100.0 nm
Simulated count per square: 0.998
Simulated count variance: 0.998
Empty squares, formula: 0.368
Empty squares, simulated: 0.369
Film nearest neighbour, formula: 50.0 nm
Film nearest neighbour, simulated: 50.1 nm
Hopping test, beta: 2.0
Hopping mean count, formula: 0.667
Hopping mean count, simulated: 0.665
Hopping empty fraction, formula: 0.513
Hopping empty fraction, simulated: 0.514
Hopping reactions per step, formula: 0.00267
Hopping reactions per step, simulated: 0.00267
Temperature: 1273 K
Gas pressure: 760 Torr
Gas concentration: 5.77e+18 cm^-3
Dissolved / gas concentration: 0.0087
Oxide density (rough): 2.2 g/cm^3
SiO2 units: 2.21e+22 cm^-3
SiO2 units per dissolved O2: 4.41e+05
Diffusivity D (rough): 7.0e-09 cm^2/s
Reaction length D/k (rough): 80 nm
Reaction velocity k: 8750 nm/s
beta = k*L/D: 0.0250
Diffusion time L^2/(2D): 2.86 us
Reactions per square: 4268 per s
Time between reactions: 234 us
Oxide growth rate: 1.16 nm/min
Mean count with reaction: 0.9878
Mean count, k ten times larger: 0.900
Side s, k ten times larger: 105.4 nm
Side s, 1 nm at half solubility: 115.5 nm
C times 0.5: a = 34.2 nm, s = 141.4 nm
C times 2.0: a = 21.5 nm, s = 70.7 nm
O2 contact distance (rough): 0.35 nm
Mean neighbours within contact: 9.0e-06
O2 thermal wavelength: 0.0087 nm
success
```
